# The extreme anomalous skin effect and the two-thirds law: verification in Python

```python
"""Extreme anomalous skin effect of a free-electron metal half-space.

Result under test: for q_a*l >> 1 and omega << q_a*v_F the surface impedance is
    Z = C * (mu0*omega/q_a) * exp(-i*pi/3),   q_a = (mu0*omega*A)**(1/3),
    A = e^2 k_F^2 / (4 pi hbar),
with C = 4/(3 sqrt 3) for specular and sqrt(3)/2 for diffuse surface scattering.
So R = Re Z grows as omega**(2/3) and does not contain the mean free path l.
Time factor exp(-i omega t); Z = E_x(0)/H_y(0); tau = l/v_F.
lam = q_a*l, wt = omega*tau. Reduced impedances are in units of mu0*omega/q_a.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expn

e, hbar, mass = const.e, const.hbar, const.m_e
mu0, eps0, c = const.mu_0, const.epsilon_0, const.c
pi = np.pi

C_LIMIT = {"specular": 4 / (3 * np.sqrt(3)), "diffuse": np.sqrt(3) / 2}
PHASE = np.exp(-1j * pi / 3)


def g_factor(s):
    """Closed form of sigma(q) divided by A/q, with s = q*l/(1 - i*wt)."""
    s = np.asarray(s, dtype=complex)
    series = 4 * s / (3 * pi) * (1 - s**2 / 5 + 3 * s**4 / 35 - s**6 / 21)
    big = np.where(abs(s) < 0.05, 1.0, s)
    closed = 2 / (pi * big**2) * ((1 + big**2) * np.arctan(big) - big)
    return np.where(abs(s) < 0.05, series, closed)


STEP = 0.004
X = np.exp(np.arange(-40, 40, STEP))      # wavenumber q/q_a on a log grid


def reduced_impedance(lam, wt, surface):
    """Full wavenumber integral for Z in units of mu0*omega/q_a."""
    g = g_factor(X * lam / (1 - 1j * wt))
    if surface == "specular":
        return -2j / pi * STEP * np.sum(X**2 / (X**3 - 1j * g))
    return -1j * pi / (STEP * np.sum(X * np.log1p(-1j * g / X**3)))


def real_space_impedance(lam, surface, cells=1400, depth=6.0):
    """Solve E'' = -i*Gamma*(K E) on a grid (lengths in l, wt = 0)."""
    h = depth / cells
    gamma = 4 * lam**3 / (3 * pi)
    edges = (np.arange(2 * cells + 1) + 0.5) * h
    tail = 0.75 * (expn(2, edges) - expn(4, edges))
    weight = np.empty(2 * cells + 1)
    weight[0] = 2 * (0.5 - tail[0])
    weight[1:] = tail[:-1] - tail[1:]
    i = np.arange(cells)
    kernel = weight[abs(i[:, None] - i[None, :])]
    if surface == "specular":             # electrons mirrored at the surface
        kernel = kernel + weight[i[:, None] + i[None, :] + 1]
    matrix = 1j * gamma * kernel
    matrix[i, i] -= 2 / h**2
    matrix[i[:-1], i[1:]] += 1 / h**2
    matrix[i[1:], i[:-1]] += 1 / h**2
    matrix[0, 0] += 1 / h**2              # imposed slope E'(0) = -1
    matrix[-1, -1] -= 1 / h**2            # E = 0 at the far edge
    rhs = np.zeros(cells, dtype=complex)
    rhs[0] = -1 / h
    field = np.linalg.solve(matrix, rhs)
    curvature = -1j * gamma * (kernel[0] @ field)
    e_surface = field[0] + h / 2 - h**2 / 8 * curvature
    return -1j * lam * e_surface


# ---------------- model metal ----------------
density = 8.5e28
k_F = (3 * pi**2 * density) ** (1 / 3)
v_F = hbar * k_F / mass
A = e**2 * k_F**2 / (4 * pi * hbar)
omega_p = np.sqrt(density * e**2 / (eps0 * mass))


def q_anom(freq):
    return (mu0 * 2 * pi * freq * A) ** (1 / 3)


def impedance(freq, path, surface):
    omega, qa = 2 * pi * freq, q_anom(freq)
    return mu0 * omega / qa * reduced_impedance(qa * path, omega * path / v_F, surface)


def limit_resistance(freq, surface):
    return C_LIMIT[surface] / 2 * (mu0 * 2 * pi * freq) ** (2 / 3) * A ** (-1 / 3)


def sigma_dc(path):
    return density * e**2 * path / (mass * v_F)


def classical_resistance(freq, path):
    return np.sqrt(mu0 * 2 * pi * freq / (2 * sigma_dc(path)))


def slope_freq(freq, path, surface):
    up, dn = (impedance(freq * r, path, surface).real for r in (1.01, 1 / 1.01))
    return np.log(up / dn) / (2 * np.log(1.01))


def slope_path(freq, path, surface):
    up, dn = (impedance(freq, path * r, surface).real for r in (1.01, 1 / 1.01))
    return np.log(up / dn) / (2 * np.log(1.01))


freq0, path0 = 10e9, 10e-6
omega0, qa0 = 2 * pi * freq0, q_anom(freq0)
tau0 = path0 / v_F
lam0, wt0 = qa0 * path0, omega0 * tau0

# Conductivity: sum over the Fermi surface against the closed form
nodes, wts = np.polynomial.legendre.leggauss(400)


def fermi_surface_sigma(q, tau, omega, u_max=1.0):
    scale = q * v_F * tau
    t_max = np.arcsinh(scale * u_max)
    u = np.sinh(t_max * nodes) / scale
    du = wts * t_max * np.cosh(t_max * nodes) / scale
    phi = 2 * pi * np.arange(16) / 16
    vx = v_F * np.sqrt(1 - u[:, None] ** 2) * np.cos(phi)[None, :]
    response = tau / (1 - 1j * omega * tau + 1j * q * v_F * u * tau)
    angular = np.sum(vx**2, axis=1) * 2 * pi / 16
    return e**2 * k_F**2 / (4 * pi**3 * hbar * v_F) * np.sum(du * angular * response)


for q in (0.02 * qa0, qa0, 20 * qa0):
    direct = fermi_surface_sigma(q, tau0, omega0)
    closed = A / q * g_factor(q * path0 / (1 - 1j * wt0))
    assert abs(direct / closed - 1) < 1e-8
sigma_ratio = fermi_surface_sigma(qa0, tau0, omega0) / (A / qa0)
far = fermi_surface_sigma(1e4 / path0, tau0, 0.0)
assert abs(far / (A * path0 / 1e4) - 1 + 4 / (pi * 1e4)) < 1e-6

# Half of the conductivity comes from the band |v_z|/v_F < 1/(q l)


def band_share(s):
    q = s / path0
    part = fermi_surface_sigma(q, tau0, 0.0, 1 / s)
    return (part / fermi_surface_sigma(q, tau0, 0.0)).real


assert abs(band_share(1e4) - 0.5) < 1e-3

# Direct solution in real space against the wavenumber integrals
lam_test = 10.0
grid_values, integral_values = {}, {}
for surface in C_LIMIT:
    grid_values[surface] = real_space_impedance(lam_test, surface)
    integral_values[surface] = reduced_impedance(lam_test, 0.0, surface)
    assert abs(grid_values[surface] / integral_values[surface] - 1) < 2e-3

# Limiting constants, phase and the 9/8 ratio from the full integrals
for surface in C_LIMIT:
    z = reduced_impedance(1e7, 0.0, surface)
    assert abs(z / (C_LIMIT[surface] * PHASE) - 1) < 1e-5
ratio_surfaces = (reduced_impedance(1e7, 0.0, "diffuse")
                  / reduced_impedance(1e7, 0.0, "specular")).real
assert abs(ratio_surfaces - 9 / 8) < 1e-5

# First correction, specular surface, with and without relaxation
for wt in (0.0, 2.0):
    z = reduced_impedance(1e4, wt, "specular") / (C_LIMIT["specular"] * PHASE)
    predicted = 8 * (1 - 1j * wt) * np.exp(1j * pi / 6) / (3 * pi)
    assert abs((z - 1) * 1e4 - predicted) < 1e-2
    r = reduced_impedance(1e4, wt, "specular").real / (C_LIMIT["specular"] / 2)
    assert abs((r - 1) * 1e4 - 8 * (np.sqrt(3) - wt) / (3 * pi)) < 2e-2

# Logarithmic correction, diffuse surface: growth over one decade of l


def scaled_deviation(lam):
    z = reduced_impedance(lam, 0.0, "diffuse") / (C_LIMIT["diffuse"] * PHASE)
    return (z - 1) * lam * np.exp(-1j * pi / 6)


log_growth = scaled_deviation(1e5) - scaled_deviation(1e4)
assert abs(log_growth - 2 * np.sqrt(3) / pi**2 * np.log(10)) < 1e-2

# Classical limit for a short mean free path
for surface in C_LIMIT:
    z = reduced_impedance(1e-2, 0.0, surface)
    classical = -1j / np.sqrt(-1j * 4 * 1e-2 / (3 * pi))
    assert abs(z / classical - 1) < 2e-3

# Exponents deep in the anomalous regime (l = 1 mm, 0.1 GHz)
deep = {s: (slope_freq(1e8, 1e-3, s), slope_path(1e8, 1e-3, s)) for s in C_LIMIT}
for surface in C_LIMIT:
    assert abs(deep[surface][0] - 2 / 3) < 2e-3
    assert abs(deep[surface][1]) < 4e-3

# Frequency window: edges found from q_a*l = 1 and q_a*v_F = omega


def window(path):
    return 1 / (mu0 * A * path**3), np.sqrt(3 * pi / 4) * omega_p * v_F / c


for path in (path0, 40e-9):
    low, high = window(path)
    assert abs(q_anom(low / (2 * pi)) * path - 1) < 1e-8
    assert abs(q_anom(high / (2 * pi)) * v_F / high - 1) < 1e-6

# ---------------- printed numbers ----------------
print(f"carrier density: {density:.2e} m^-3")
print(f"k_F: {k_F:.4e} m^-1")
print(f"v_F: {v_F:.4e} m/s")
print(f"A: {A:.4e} S/m^2")
print(f"frequency: {freq0/1e9:.1f} GHz; mean free path: {path0*1e6:.1f} um")
print(f"q_a: {qa0:.4e} m^-1; depth 1/q_a: {1e9/qa0:.1f} nm")
print(f"q_a*l: {lam0:.2f}; omega*tau: {wt0:.3f}")
print(f"omega/(q_a*v_F): {omega0/(qa0*v_F):.5f}")
print(f"dc conductivity: {sigma_dc(path0):.4e} S/m")
print(f"sigma(q_a)/(A/q_a): {sigma_ratio.real:.4f} {sigma_ratio.imag:+.4f}i")
print(f"share of sigma(q_a) from |v_z|/v_F<1/(q_a l), wt=0: {band_share(lam0):.4f}")
for surface in C_LIMIT:
    z = impedance(freq0, path0, surface)
    print(f"{surface}: limit R {1e3*limit_resistance(freq0, surface):.4f} mohm")
    print(f"{surface}: full R {1e3*z.real:.4f}, X {1e3*z.imag:.4f} mohm")
first = 1 + 8 * (np.sqrt(3) - wt0) / (3 * pi * lam0)
full = impedance(freq0, path0, "specular").real / limit_resistance(freq0, "specular")
print(f"specular R/R_limit: full {full:.4f}, first correction {first:.4f}")
print(f"classical R from dc conductivity: {1e3*classical_resistance(freq0, path0):.4f} mohm")
print(f"diffuse/specular ratio in the limit: {ratio_surfaces:.5f}")
print("diffuse surface, l = 10 um: f (GHz), full R, limit R (mohm), dlnR/dlnf")
for f in (1e9, 1e10, 1e11):
    r = impedance(f, path0, "diffuse").real
    print(f"  {f/1e9:5.0f}  {1e3*r:.4f}  {1e3*limit_resistance(f, 'diffuse'):.4f}"
          f"  {slope_freq(f, path0, 'diffuse'):.4f}")
print("diffuse surface, 10 GHz: l (um), q_a*l, full R, classical R from dc conductivity (mohm)")
for path in (40e-9, 1e-6, 1e-5, 1e-4):
    r = impedance(freq0, path, "diffuse").real
    print(f"  {path*1e6:6.2f}  {qa0*path:8.3f}  {1e3*r:.4f}"
          f"  {1e3*classical_resistance(freq0, path):.4f}")
for surface in C_LIMIT:
    a, b = deep[surface]
    print(f"{surface}, l=1 mm, 0.1 GHz: dlnR/dlnf {a:.5f}, dlnR/dlnl {b:.5f}")
for path in (path0, 40e-9):
    low, high = window(path)
    print(f"l={path*1e6:.2f} um: window edges {low/(2e9*pi):.3e}, {high/(2e9*pi):.3e} GHz")
    print(f"  q_a*l at upper edge: {q_anom(high/(2*pi))*path:.2f}")
for surface in C_LIMIT:
    a, b = grid_values[surface], integral_values[surface]
    print(f"{surface}, q_a*l=10, Z/(mu0 omega/q_a): grid {a:.5f}, integral {b:.5f}")
print(f"diffuse log growth per decade of l: {log_growth.real:.4f}")
print(f"  predicted: {2*np.sqrt(3)/pi**2*np.log(10):.4f}")
print("done: every assertion held")
```

Printed output:

```
carrier density: 8.50e+28 m^-3
k_F: 1.3602e+10 m^-1
v_F: 1.5747e+06 m/s
A: 3.5839e+15 S/m^2
frequency: 10.0 GHz; mean free path: 10.0 um
q_a: 6.5652e+06 m^-1; depth 1/q_a: 152.3 nm
q_a*l: 65.65; omega*tau: 0.399
omega/(q_a*v_F): 0.00608
dc conductivity: 1.5211e+10 S/m
sigma(q_a)/(A/q_a): 0.9808 +0.0076i
share of sigma(q_a) from |v_z|/v_F<1/(q_a l), wt=0: 0.5097
specular: limit R 4.6290 mohm
specular: full R 4.7127, X -8.1228 mohm
diffuse: limit R 5.2076 mohm
diffuse: full R 5.4094, X -9.2882 mohm
specular R/R_limit: full 1.0181, first correction 1.0172
classical R from dc conductivity: 1.6110 mohm
diffuse/specular ratio in the limit: 1.12500
diffuse surface, l = 10 um: f (GHz), full R, limit R (mohm), dlnR/dlnf
      1  1.2255  1.1219  0.6413
     10  5.4094  5.2076  0.6461
    100  23.8063  24.1717  0.6388
diffuse surface, 10 GHz: l (um), q_a*l, full R, classical R from dc conductivity (mohm)
    0.04     0.263  25.4650  25.4727
    1.00     6.565  6.9166  5.0945
   10.00    65.652  5.4094  1.6110
  100.00   656.524  5.1836  0.5095
specular, l=1 mm, 0.1 GHz: dlnR/dlnf 0.66616, dlnR/dlnl -0.00105
diffuse, l=1 mm, 0.1 GHz: dlnR/dlnf 0.66509, dlnR/dlnl -0.00319
l=10.00 um: window edges 3.534e-05, 2.111e+04 GHz
  q_a*l at upper edge: 842.14
l=0.04 um: window edges 5.522e+02, 2.111e+04 GHz
  q_a*l at upper edge: 3.37
specular, q_a*l=10, Z/(mu0 omega/q_a): grid 0.45132-0.70148j, integral 0.45134-0.70145j
diffuse, q_a*l=10, Z/(mu0 omega/q_a): grid 0.53579-0.82242j, integral 0.53577-0.82249j
diffuse log growth per decade of l: 0.8071
  predicted: 0.8082
done: every assertion held
```
